# Diffusivity of a lattice with weakly random symmetric bond rates: a program that tests the result

```python
"""Diffusion on a lattice with weakly random symmetric bond rates.

Result under test: for independent rates w = wbar*(1 + delta), mean(delta) = 0,
    D = a^2 * wbar * (1 - var(delta)/d + third_moment/d^2 + ...)
on the d-dimensional hypercubic lattice with spacing a.
Symbols: e = displacement of a bond along x in units of the hop length,
G = bond difference matrix, P = projector onto periodic gradients,
N = number of sites in the periodic cell, eta = largest |delta|.
The full answer comes from solving the corrector equation on each network.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import splu
from scipy.constants import k as k_boltzmann, e as e_charge

rng = np.random.default_rng(12345)


def make_network(tail, head, e, n_sites):
    n_bonds = len(tail)
    rows, ones = np.arange(n_bonds), np.ones(n_bonds)
    T = sp.csr_matrix((ones, (rows, tail)), shape=(n_bonds, n_sites))
    H = sp.csr_matrix((ones, (rows, head)), shape=(n_bonds, n_sites))
    return {"T": T, "H": H, "G": (H - T).tocsr(), "e": e, "N": n_sites,
            "tail": tail}


def hypercubic(d, L):
    idx = np.arange(L**d).reshape((L,) * d)
    tail = np.concatenate([idx.ravel()] * d)
    head = np.concatenate([np.roll(idx, -1, axis=ax).ravel() for ax in range(d)])
    e = np.concatenate([np.full(L**d, 1.0 if ax == 0 else 0.0) for ax in range(d)])
    return make_network(tail, head, e, L**d)


def diamond(L):
    idx = np.arange(L**3).reshape((L,) * 3)
    neighbours = [idx] + [np.roll(idx, 1, axis=ax) for ax in range(3)]
    tail = np.concatenate([idx.ravel()] * 4)
    head = np.concatenate([nb.ravel() + L**3 for nb in neighbours])
    e = np.repeat(np.array([1.0, 1.0, -1.0, -1.0]) / np.sqrt(3.0), L**3)
    return make_network(tail, head, e, 2 * L**3)


def factor(net, w):
    """Factorize the weighted Laplacian with site 0 pinned to zero."""
    lap = (net["G"].T @ sp.diags(w) @ net["G"]).tocsc()
    return splu(lap[1:, 1:].tocsc(), permc_spec="MMD_AT_PLUS_A")


def potential(net, lu, source):
    return np.concatenate([[0.0], lu.solve(source[1:])])


def diffusivity(net, w):
    """Full diffusivity in units of (hop length)^2 times the rate unit."""
    phi = potential(net, factor(net, w), -(net["G"].T @ (w * net["e"])))
    field = net["e"] + net["G"] @ phi
    return np.sum(w * field**2) / net["N"]


def second_order(net, lu_uniform, delta):
    """Perturbation series through second order for one given network."""
    v = delta * net["e"]
    Pv = net["G"] @ potential(net, lu_uniform, net["G"].T @ v)
    return (np.sum(net["e"]**2) + v @ net["e"] - v @ Pv) / net["N"]


# Projector diagonal, and moment coefficients from single-bond differences.
# Through third order, only repeated derivatives in one bond survive averaging
# when the bonds are independent.
h = 0.02
coefficients = {}
cases = [("d=1", hypercubic(1, 12), 1.0), ("d=2", hypercubic(2, 6), 1 / 2),
         ("d=3", hypercubic(3, 4), 1 / 3), ("d=4", hypercubic(4, 3), 1 / 4),
         ("diamond", diamond(3), 1 / 2)]
for name, net, share in cases:
    N = net["N"]
    G = net["G"].toarray()
    P_diag = np.einsum("bi,ij,bj->b", G, np.linalg.pinv(G.T @ G), G, optimize=True)
    expected = share * (1 - 1 / N)
    assert np.allclose(P_diag, expected, atol=1e-9)
    bonds_by_type = range(0, len(net["e"]), N if name != "diamond" else N // 2)
    copies = N if name != "diamond" else N // 2
    uniform = diffusivity(net, np.ones(len(net["e"])))
    c2 = c3 = 0.0
    for b in bonds_by_type:
        f = {}
        for m in (-2, -1, 0, 1, 2):
            w = np.ones(len(net["e"]))
            w[b] += m * h
            f[m] = diffusivity(net, w) / uniform
        c2 += copies * (f[1] - 2 * f[0] + f[-1]) / (2 * h**2)
        c3 += copies * (f[2] - 2 * f[1] + 2 * f[-1] - f[-2]) / (12 * h**3)
    # tolerances cover the finite-difference truncation error, of order h^2
    assert abs(c2 + expected) < 1e-3 * expected, (name, c2)
    assert abs(c3 - expected**2) < 5e-3 * expected**2, (name, c3)
    coefficients[name] = (N, c2, expected, c3)


def random_reduction(net, eps, pairs):
    """Reduction for delta = +-eps: raw values and excess over second order.

    Each pattern is used with both signs, which cancels odd orders."""
    lu = factor(net, np.ones(len(net["e"])))
    raw, excess = [], []
    for _ in range(pairs):
        pattern = eps * rng.choice([-1.0, 1.0], size=len(net["e"]))
        r, x = 0.0, 0.0
        for delta in (pattern, -pattern):
            full = diffusivity(net, 1 + delta)
            linear = 1 + np.sum(delta * net["e"]**2) / net["N"]
            r += 0.5 * (linear - full)
            x += 0.5 * (second_order(net, lu, delta) - full)
        raw.append(r)
        excess.append(x)
    return np.array(raw), np.array(excess)


# Random networks: the raw averaged reduction against variance/d.
eps_test = 0.2
cube = hypercubic(3, 10)
random_ratio = {}
for d, net in ((1, hypercubic(1, 1000)), (2, hypercubic(2, 30)), (3, cube)):
    raw, _ = random_reduction(net, eps_test, 8)
    random_ratio[d] = raw.mean() / eps_test**2
    # 7 percent covers sampling noise and the next order in eps^2
    assert abs(random_ratio[d] * d - 1) < 0.07, (d, random_ratio[d])

# Remainder bound on individual networks with a skewed rate distribution.
for d, L in ((1, 60), (2, 12), (3, 6)):
    net = hypercubic(d, L)
    lu = factor(net, np.ones(len(net["e"])))
    for scale in (0.1, 0.2):
        delta = scale * rng.choice([-1.0, 3.0], p=[0.75, 0.25], size=len(net["e"]))
        eta = np.max(np.abs(delta))
        bound = np.sum((delta * net["e"])**2) / net["N"] * eta / (1 - eta)
        error = abs(diffusivity(net, 1 + delta) - second_order(net, lu, delta))
        assert error <= bound, (d, scale, error, bound)

# Diffusivity from the decay rate of a long wave, without and with site energies.
net = hypercubic(2, 5)
rates = rng.uniform(0.5, 1.5, size=len(net["e"]))
wave = 0.01
Gk = (sp.diags(np.exp(1j * wave * net["e"])) @ net["H"] - net["T"]).toarray()
for site_scatter in (0.0, 0.5):
    occupancy = np.exp(-site_scatter * rng.choice([-1.0, 1.0], size=net["N"]))
    generator = -(Gk.conj().T @ (rates[:, None] * Gk)) / occupancy[None, :]
    eigenvalues = np.linalg.eigvals(generator)
    slow = eigenvalues[np.argmin(np.abs(eigenvalues))]
    D_wave = -slow.real / wave**2
    D_corrector = diffusivity(net, rates) / occupancy.mean()
    assert abs(D_wave / D_corrector - 1) < 1e-3, (D_wave, D_corrector)

# Worked example: interstitial O2 in a cristobalite scale. The barrier and the
# concentration are rough values close to those usually quoted for amorphous
# silica, so the absolute D is not a prediction for cristobalite.
temperature = 1600.0        # K
hop_cm = 0.3e-7             # cm
barrier = 1.2               # eV
scatter = 0.04              # eV, barriers are barrier +- scatter
prefactor = 1.0e12          # 1/s
concentration = 5.0e16      # dissolved O2 per cm^3, rough
glass_scatter = 0.2         # eV
low_temperature = 1300.0    # K


def relative_variance(delta_E, T):
    kT_eV = k_boltzmann * T / e_charge
    w = np.exp(-np.array([-delta_E, delta_E]) / kT_eV)
    return np.var(w) / np.mean(w)**2


kT = k_boltzmann * temperature / e_charge
fast, slow_rate = prefactor * np.exp(-(barrier + np.array([-scatter, scatter])) / kT)
mean_rate = 0.5 * (fast + slow_rate)
variance = relative_variance(scatter, temperature)
eps = np.sqrt(variance)
assert abs(eps - np.tanh(scatter / kT)) < 1e-12
leading = variance / 3
D_mean = hop_cm**2 * mean_rate
D_leading = D_mean * (1 - leading)
D_one_barrier = hop_cm**2 * prefactor * np.exp(-barrier / kT)
assert D_one_barrier < D_leading < D_mean

_, excess = random_reduction(cube, eps, 10)
full_reduction = leading + excess.mean()
excess_error = excess.std(ddof=1) / np.sqrt(len(excess))
remainder_bound = variance * eps**2 / (1 - eps)
assert abs(excess.mean()) <= remainder_bound

# Layers stacked in series along x, with rates alternating between two values.
layer_index = cube["tail"] // 100
layered = 1 - diffusivity(cube, 1 + eps * (-1.0)**layer_index)
assert abs(layered - variance) < 1e-9

# Fourfold cage network of the same hop length and rates.
cages = diamond(8)
clean_cages = diffusivity(cages, np.ones(len(cages["e"])))
assert abs(clean_cages - 2 / 3) < 1e-9
cage_values = []
for _ in range(8):
    pattern = eps * rng.choice([-1.0, 1.0], size=len(cages["e"]))
    for delta in (pattern, -pattern):
        cage_values.append(diffusivity(cages, 1 + delta) / clean_cages)
cage_reduction = 1 - np.mean(cage_values)
assert abs(cage_reduction / (variance / 2) - 1) < 0.08

# Site energies +- scatter at fixed saddle energies divide D by mean occupancy.
site_reduction = 1 - 1 / np.mean(np.exp(np.array([-scatter, scatter]) / kT))

glass_variance = relative_variance(glass_scatter, temperature)
glass_raw, _ = random_reduction(cube, np.sqrt(glass_variance), 8)
glass_error = glass_raw.std(ddof=1) / np.sqrt(len(glass_raw))
assert glass_raw.mean() > 1.1 * glass_variance / 3

print("CHECKS: variance and third-moment coefficients, finite cells")
for name, (N, c2, expected, c3) in coefficients.items():
    print(f"{name}: N={N}, variance coeff {c2:.5f} (formula {-expected:.5f}),"
          f" third {c3:.5f}")
print(f"Random networks, delta=+-{eps_test}: reduction/variance")
for d, ratio in random_ratio.items():
    print(f"  d={d}: {ratio:.4f} (1/d = {1/d:.4f})")
print("EXAMPLE INPUTS")
print(f"temperature = {temperature:.0f} K")
print(f"thermal energy kT = {kT:.4f} eV")
print(f"hop length = {hop_cm*1e7:.2f} nm")
print(f"mean barrier = {barrier:.2f} eV")
print(f"barrier shift = +-{scatter:.3f} eV")
print(f"prefactor = {prefactor:.1e} 1/s")
print("EXAMPLE RESULTS")
print(f"shift over kT, u = {scatter/kT:.4f}")
print(f"fast rate = {fast:.4e} 1/s")
print(f"slow rate = {slow_rate:.4e} 1/s")
print(f"arithmetic mean rate = {mean_rate:.4e} 1/s")
print(f"relative deviation eta = {eps:.4f}")
print(f"relative variance = {variance:.5f}")
print(f"leading reduction, d=3 = {100*leading:.3f} %")
print(f"D from arithmetic mean = {D_mean:.4e} cm2/s")
print(f"D with leading reduction = {D_leading:.4e} cm2/s")
print(f"D with leading reduction = {D_leading*1e-4:.4e} m2/s")
print(f"D for one uniform barrier = {D_one_barrier:.4e} cm2/s")
print(f"gain over uniform barrier, leading formula = {100*(D_leading/D_one_barrier-1):.3f} %")
print("NEGLECTED EFFECTS")
print(f"reduction with all orders (networks) = {100*full_reduction:.3f} %")
print(f"  sampling error of that value = {100*excess_error:.4f} %")
print(f"bound on higher orders = {100*remainder_bound:.3f} %")
print(f"fourfold cages: leading reduction = {100*variance/2:.3f} %")
print(f"fourfold cages: computed reduction (second decimal uncertain) = {100*cage_reduction:.3f} %")
print(f"fourfold cages: clean D/(a^2 w) = {clean_cages:.4f}")
print(f"site-energy scatter, extra reduction = {100*site_reduction:.3f} %")
print(f"layers in series, reduction = {100*layered:.3f} %")
print(f"leading reduction at {low_temperature:.0f} K = "
      f"{100*relative_variance(scatter, low_temperature)/3:.3f} %")
print(f"dissolved O2, rough input = {concentration:.1e} 1/cm3")
print(f"site occupancy (blocking), cubic lattice = {concentration*hop_cm**3:.2e}")
print(f"glass-like shift = +-{glass_scatter:.2f} eV")
print(f"  relative variance = {glass_variance:.4f}")
print(f"  leading formula = {100*glass_variance/3:.2f} %")
print(f"  computed reduction = {100*glass_raw.mean():.2f} %"
      f" (sampling error {100*glass_error:.2f} %)")
print("success")
```

Printed output:

```
CHECKS: variance and third-moment coefficients, finite cells
d=1: N=12, variance coeff -0.91697 (formula -0.91667), third 0.84169
d=2: N=36, variance coeff -0.48616 (formula -0.48611), third 0.23642
d=3: N=64, variance coeff -0.32814 (formula -0.32812), third 0.10769
d=4: N=81, variance coeff -0.24692 (formula -0.24691), third 0.06097
diamond: N=54, variance coeff -0.49079 (formula -0.49074), third 0.24094
Random networks, delta=+-0.2: reduction/variance
  d=1: 0.9990 (1/d = 1.0000)
  d=2: 0.4992 (1/d = 0.5000)
  d=3: 0.3424 (1/d = 0.3333)
EXAMPLE INPUTS
temperature = 1600 K
thermal energy kT = 0.1379 eV
hop length = 0.30 nm
mean barrier = 1.20 eV
barrier shift = +-0.040 eV
prefactor = 1.0e+12 1/s
EXAMPLE RESULTS
shift over kT, u = 0.2901
fast rate = 2.2190e+08 1/s
slow rate = 1.2421e+08 1/s
arithmetic mean rate = 1.7306e+08 1/s
relative deviation eta = 0.2822
relative variance = 0.07966
leading reduction, d=3 = 2.655 %
D from arithmetic mean = 1.5575e-07 cm2/s
D with leading reduction = 1.5162e-07 cm2/s
D with leading reduction = 1.5162e-11 m2/s
D for one uniform barrier = 1.4942e-07 cm2/s
gain over uniform barrier, leading formula = 1.470 %
NEGLECTED EFFECTS
reduction with all orders (networks) = 2.702 %
  sampling error of that value = 0.0006 %
bound on higher orders = 0.884 %
fourfold cages: leading reduction = 3.983 %
fourfold cages: computed reduction (second decimal uncertain) = 4.079 %
fourfold cages: clean D/(a^2 w) = 0.6667
site-energy scatter, extra reduction = 4.066 %
layers in series, reduction = 7.966 %
leading reduction at 1300 K = 3.913 %
dissolved O2, rough input = 5.0e+16 1/cm3
site occupancy (blocking), cubic lattice = 1.35e-06
glass-like shift = +-0.20 eV
  relative variance = 0.8025
  leading formula = 26.75 %
  computed reduction = 34.35 % (sampling error 0.35 %)
success
```
